# Nucleation-limited polarisation reversal with Lorentzian-distributed logarithmic switching times: a program that tests the result

```python
"""Nucleation-limited polarisation reversal of independent regions.

Result under test: if each region reverses at a constant rate 1/tau and ln(tau)
is Lorentzian (centre ln t1, half-width G), the reversed fraction is
  p(t) = int_0^inf exp(-u) {1/2 + arctan[(x - ln u)/G]/pi} du,  x = ln(t/t1).
For broad G it tends to 1/2 + arctan[(x + gamma)/G]/pi (gamma: Euler's constant),
for G -> 0 to the single-time law 1 - exp(-t/t1).
Fields are in MV/cm, polarisation in uC/cm2, times in s unless a name says otherwise.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

GAMMA = np.euler_gamma
LN10 = np.log(10.0)

# Grid in v = ln u; the weight is exp(-u) du = exp(v - exp(v)) dv
V = np.arange(-45.0, 5.0, 0.01)
WEIGHT = np.exp(V - np.exp(V)) * 0.01


def lorentz(z, G):
    return G / (np.pi * (z * z + G * G))


def fraction(x, G):
    """Derived formula for the reversed fraction."""
    return float(np.sum(WEIGHT * (0.5 + np.arctan((x - V) / G) / np.pi)))


def log_slope(x, G):
    """Derived formula for dp/d ln t."""
    return float(np.sum(WEIGHT * lorentz(x - V, G)))


def fraction_direct(x, G):
    """Definition: average of 1 - exp(-t/tau) over ln(tau/t1) = G tan(theta)."""
    def integrand(theta):
        return -np.expm1(-np.exp(min(x - G * np.tan(theta), 700.0)))
    marks = [np.arctan((x + s) / G) for s in (-5.0, 0.0, 5.0)]
    return quad(integrand, -np.pi / 2, np.pi / 2, points=marks,
                limit=500, epsabs=1e-10, epsrel=1e-10)[0] / np.pi


def shifted_arctan(x, G):
    return 0.5 + np.arctan((x + GAMMA) / G) / np.pi


# ---------- inputs of the example (rough typical values, ferroelectric HfO2) ----------
P_r = 20.0            # remanent polarisation, uC/cm2
field = 2.0           # applied field, MV/cm
thickness = 10e-9     # film thickness, m
eps_film = 30.0       # linear relative permittivity
t1 = 1e-6             # centre of the distribution of tau, s
w = 0.7               # half-width in decades
tau0 = 1e-10          # high-field limit of tau, s
G = w * LN10
dP = 2 * P_r

# ---------- exact formula against the definition ----------
for width in (0.3, G, 5.0):
    for x in (-8.0, -1.0, 0.0, 2.0, 10.0):
        assert abs(fraction(x, width) - fraction_direct(x, width)) < 1e-7
for x in (-3.0, 0.0, 4.0):
    h = 0.01
    slope = (fraction_direct(x + h, G) - fraction_direct(x - h, G)) / (2 * h)
    assert abs(slope - log_slope(x, G)) < 2e-5   # difference error of order h^2

# ---------- mean and variance of ln u, broad limit, bound, next term ----------
mean_v = np.sum(WEIGHT * V)
var_v = np.sum(WEIGHT * (V - mean_v) ** 2)
assert abs(mean_v + GAMMA) < 1e-9 and abs(var_v - np.pi ** 2 / 6) < 1e-9


def bound(width):
    return np.sqrt(3) * np.pi / (32 * width ** 2)


residual = {}
for width in (G, 10.0, 20.0):
    zs = np.linspace(-5 * width, 5 * width, 401)
    exact = np.array([fraction(z - GAMMA, width) for z in zs])
    first = exact - shifted_arctan(zs - GAMMA, width)
    assert np.max(np.abs(first)) <= bound(width)
    l_prime = -2 * zs * width / (np.pi * (zs ** 2 + width ** 2) ** 2)
    residual[width] = np.max(np.abs(first - np.pi ** 2 / 12 * l_prime))
assert 6.5 < residual[10.0] / residual[20.0] < 9.5   # remainder falls as 1/G^3

# ---------- single-time limit ----------
for x in (-3.0, 0.0, 1.0):
    for width in (1e-2, 1e-3):
        assert abs(fraction_direct(x, width) + np.expm1(-np.exp(x))) < 2 * width

# ---------- logarithmic tails and falling rate, from the definition ----------
far = 200.0
left = 1 - fraction_direct(far, G)
assert abs(left * np.pi * (far + GAMMA) / G - 1) < 1e-3
assert abs(fraction_direct(-far, G) * np.pi * (far - GAMMA) / G - 1) < 1e-3
rate_t = (fraction_direct(far + 1, G) - fraction_direct(far - 1, G)) / 2 / left
assert abs(rate_t * (far + GAMMA) - 1) < 1e-3

# ---------- medians, widths and the single exponential of equal median ----------
x_med = brentq(lambda x: fraction(x, G) - 0.5, -10, 10)
t_med = t1 * np.exp(x_med)
tau_single = t_med / np.log(2)


def single(t):
    return -np.expm1(-t / tau_single)


x10 = brentq(lambda x: fraction(x, G) - 0.1, -60, 60)
x90 = brentq(lambda x: fraction(x, G) - 0.9, -60, 60)
width_exact = (x90 - x10) / LN10
width_arctan = 2 * w * np.tan(0.4 * np.pi)
width_single = np.log10(LN10 / np.log(10 / 9))
s10, s90 = [brentq(lambda y: single(10 ** y) - f, -12, 0) for f in (0.1, 0.9)]
assert abs(s90 - s10 - width_single) < 1e-8
assert abs(width_exact / width_arctan - 1) < 0.15   # broad-limit estimate

xs = np.linspace(np.log(1e-8 / t1), np.log(1.0 / t1), 401)   # 10 ns to 1 s
p_xs = np.array([fraction(x, G) for x in xs])
err_shifted = p_xs - shifted_arctan(xs, G)
err_plain = p_xs - (0.5 + np.arctan(xs / G) / np.pi)


def misfit(log_tau):
    return p_xs + np.expm1(-np.exp(xs - log_tau))


best = minimize_scalar(lambda a: np.mean(misfit(a) ** 2), bounds=(-5, 5),
                       method="bounded")
rms_single = np.sqrt(best.fun)
rms_shifted = np.sqrt(np.mean(err_shifted ** 2))
assert rms_single > 2 * rms_shifted
peak_slope = max(log_slope(x, G) for x in np.linspace(-4, 4, 401))

# ---------- random sampling: mean and the two kinds of scatter ----------
regions = int(round((50.0 / 10.0) ** 2))   # 50 nm square device, 10 nm regions
devices = 16000
rng = np.random.default_rng(7)
log_tau = G * np.tan(np.pi * (rng.random((devices, regions)) - 0.5))
cycle_a = log_tau + np.log(rng.exponential(size=log_tau.shape))
cycle_b = log_tau + np.log(rng.exponential(size=log_tau.shape))
for x in (-2.0, 0.0, 3.0):
    assert abs(np.mean(cycle_a < x) - fraction(x, G)) < 5 * 0.5 / np.sqrt(log_tau.size)
f_a, f_b = np.mean(cycle_a < x_med, axis=1), np.mean(cycle_b < x_med, axis=1)
sd_device = np.sqrt(0.25 / regions)
sd_cycle = np.sqrt((fraction(x_med + np.log(2), G) - 0.5) / regions)
assert abs(np.std(f_a) / sd_device - 1) < 0.03
assert abs(np.std(f_a - f_b) / np.sqrt(2) / sd_cycle - 1) < 0.03

# ---------- local fields: ln(tau/tau0) = (E_a/E)^2 ----------
exponent = np.log(t1 / tau0)
E_a = field * np.sqrt(exponent)
delta = G * field / (2 * exponent)          # half-width of local field, MV/cm
theta = (np.arange(200000) + 0.5) / 200000 * np.pi - np.pi / 2


def log_tau_local(half_width):
    local = field + half_width * np.tan(theta)
    out = np.full(local.shape, np.inf)      # reversed local field: never switches
    ok = local > 0
    with np.errstate(over="ignore"):
        out[ok] = np.log(tau0) + (E_a / local[ok]) ** 2
    return out


narrow = log_tau_local(0.01 * delta)
for s in (-2.0, 1.0, 3.0):
    counted = np.mean(narrow < np.log(t1) + s * 0.01 * G)
    assert abs(counted - (0.5 + np.arctan(s) / np.pi)) < 2e-3
full = log_tau_local(delta)


def fraction_local(t):
    return np.mean(-np.expm1(-np.exp(np.log(t) - full)))


# ---------- feedback of reversed polarisation through a series layer ----------
def feedback(s_layer):
    """Fall of film field (MV/cm) at full reversal; s_layer = thickness/permittivity, m."""
    jump = dP * 1e-2 / epsilon_0            # V/m
    value = jump * s_layer / (thickness + eps_film * s_layer)
    matrix = np.array([[thickness, 1.0], [eps_film, -1.0 / s_layer]])
    solved = np.linalg.solve(matrix, np.array([0.0, -jump]))[0]
    assert abs(solved / value + 1) < 1e-8
    return value * 1e-8


def width_feedback(drop):
    """10-90 % width in decades, one common tau(E), film field E - drop*p."""
    def time_to(p_end):
        return quad(lambda p: np.exp((E_a / (field - drop * p)) ** 2 - exponent)
                    / (1 - p), 0, p_end)[0]
    return np.log10(time_to(0.9) / time_to(0.1))


assert abs(width_feedback(0.0) - width_single) < 1e-7
s_thin = 10e-12
s_oxide = 0.7e-9 / 3.9
drop_thin, drop_oxide = feedback(s_thin), feedback(s_oxide)
s_limit = brentq(lambda s: feedback(s) - delta, 1e-14, 1e-10)

# ---------- other neglected effects ----------
area = (20e-6) ** 2                         # capacitor area, m2
resistance = 50.0                           # series resistance, ohm
voltage = field * 1e8 * thickness
t_charge = dP * 1e-2 * area * resistance / voltage
q_linear = epsilon_0 * eps_film * field * 1e8 * 100   # uC/cm2
leak = 1e-6                                 # leakage current density, A/cm2
breakdown = 4.0                             # rough breakdown field, MV/cm
T_ref, T_hot = 300.0, 358.0
shift_hot = exponent * (T_ref / T_hot - 1) / LN10
too_fast = 0.5 + np.arctan(np.log(tau0 / t1) / G) / np.pi

# ---------- printed numbers ----------
print(f"Inputs: P_r = {P_r:.0f} uC/cm2, field = {field:.1f} MV/cm, "
      f"film = {thickness*1e9:.0f} nm, voltage = {voltage:.1f} V")
print(f"Inputs: t1 = {t1*1e6:.1f} us, w = {w:.1f} decade, tau0 = {tau0*1e9:.1f} ns, "
      f"film permittivity = {eps_film:.0f}")
print(f"Half-width G of ln tau = {G:.4f}; Euler gamma = {GAMMA:.4f}")
print(f"Shifted centre t1*exp(-gamma) = {t1*np.exp(-GAMMA)*1e6:.4f} us")
print(f"Exact median time = {t_med*1e6:.4f} us")
print(f"Single exponential of equal median: tau = {tau_single*1e6:.4f} us")
print("Reversed fraction: time (s), distributed, single time, local-field average (all regions assumed poled at start)")
for t in (1e-8, 1e-7, 1e-6, 1e-5, 1e-4, 1e-2, 1.0):
    print(f"  {t:.0e}  {fraction(np.log(t/t1), G):.4f}  {single(t):.4f}  "
          f"{fraction_local(t):.4f}")
print(f"Largest error, arctangent centred at t1: {np.max(np.abs(err_plain)):.4f}")
print(f"Largest error, shifted arctangent: {np.max(np.abs(err_shifted)):.4f} "
      f"(bound {bound(G):.4f})")
print(f"10-90 % width, distributed, exact: {width_exact:.3f} decades")
print(f"10-90 % width, distributed, arctangent: {width_arctan:.3f} decades")
print(f"10-90 % width, single time: {width_single:.3f} decades")
print(f"Peak dp/dln t: exact {peak_slope:.4f}, 1/(pi G) {1/(np.pi*G):.4f}, "
      f"single time {np.exp(-1):.4f}")
for t in (1e-7, 1e-5):
    j_nls = dP * 1e-6 * log_slope(np.log(t / t1), G) / t
    j_one = dP * 1e-6 * np.exp(-t / tau_single) / tau_single
    print(f"Current density at {t*1e6:.1f} us: distributed {j_nls:.3g} A/cm2, "
          f"single time {j_one:.3g} A/cm2")
print(f"Best-fit exponential, 10 ns to 1 s: tau = {t1*np.exp(best.x)*1e6:.3f} us")
print(f"  its rms error {rms_single:.4f}, largest {np.max(np.abs(misfit(best.x))):.4f}; "
      f"shifted arctangent rms {rms_shifted:.4f}")
print(f"Regions in 50 nm square device with 10 nm regions: {regions}")
print(f"Scatter of fraction at median, device to device: {sd_device:.4f} "
      f"(sampled {np.std(f_a):.4f})")
print(f"Scatter at median, cycle to cycle, frozen tau: {sd_cycle:.4f} "
      f"(sampled {np.std(f_a-f_b)/np.sqrt(2):.4f})")
print(f"Exponent (E_a/E)^2 = {exponent:.3f}, E_a = {E_a:.3f} MV/cm, "
      f"local-field half-width = {delta:.4f} MV/cm")
print(f"Lorentzian weight at tau < tau0: {too_fast:.4f}")
print(f"Time to supply full switching charge at current V/R, {area*1e12:.0f} um2 and {resistance:.0f} ohm: "
      f"{t_charge*1e9:.2f} ns")
print(f"Linear dielectric charge: {q_linear:.2f} uC/cm2 against 2P_r = {dP:.0f} uC/cm2")
print(f"Leakage {leak:.0e} A/cm2 for 1 s: {leak*1e6:.2f} uC/cm2; "
      f"unreversed 2P_r(1-p): {dP*(1-fraction(np.log(1/t1), G)):.2f} uC/cm2")
print(f"Applied field / rough breakdown field ({breakdown:.0f} MV/cm): "
      f"{field/breakdown:.2f}")
print(f"Shift of log10 t1 from {T_ref:.0f} K to {T_hot:.0f} K, fixed barrier: "
      f"{shift_hot:.3f} decade")
print(f"Series layer giving feedback equal to local-field half-width: "
      f"{s_limit*1e12:.2f} pm (thickness/permittivity)")
print(f"Feedback for {s_thin*1e12:.0f} pm layer: {drop_thin:.3f} MV/cm; "
      f"single-time width becomes {width_feedback(drop_thin):.3f} decades")
print(f"Feedback for 0.7 nm SiO2 (permittivity 3.9, {s_oxide*1e12:.0f} pm): "
      f"{drop_oxide:.2f} MV/cm")
print("tests ok")
```

It prints:

```
Inputs: P_r = 20 uC/cm2, field = 2.0 MV/cm, film = 10 nm, voltage = 2.0 V
Inputs: t1 = 1.0 us, w = 0.7 decade, tau0 = 0.1 ns, film permittivity = 30
Half-width G of ln tau = 1.6118; Euler gamma = 0.5772
Shifted centre t1*exp(-gamma) = 0.5615 us
Exact median time = 0.6100 us
Single exponential of equal median: tau = 0.8800 us
Reversed fraction: time (s), distributed, single time, local-field average (all regions assumed poled at start)
  1e-08  0.1363  0.0113  0.0986
  1e-07  0.2747  0.1074  0.2510
  1e-06  0.5732  0.6790  0.5629
  1e-05  0.8190  1.0000  0.7920
  1e-04  0.8994  1.0000  0.8646
  1e-02  0.9473  1.0000  0.9100
  1e+00  0.9642  1.0000  0.9268
Largest error, arctangent centred at t1: 0.1042
Largest error, shifted arctangent: 0.0434 (bound 0.0655)
10-90 % width, distributed, exact: 4.605 decades
10-90 % width, distributed, arctangent: 4.309 decades
10-90 % width, single time: 1.340 decades
Peak dp/dln t: exact 0.1485, 1/(pi G) 0.1975, single time 0.3679
Current density at 0.1 us: distributed 37.5 A/cm2, single time 40.6 A/cm2
Current density at 10.0 us: distributed 0.239 A/cm2, single time 0.000528 A/cm2
Best-fit exponential, 10 ns to 1 s: tau = 1.008 us
  its rms error 0.1187, largest 0.2343; shifted arctangent rms 0.0185
Regions in 50 nm square device with 10 nm regions: 25
Scatter of fraction at median, device to device: 0.1000 (sampled 0.0991)
Scatter at median, cycle to cycle, frozen tau: 0.0639 (sampled 0.0637)
Exponent (E_a/E)^2 = 9.210, E_a = 6.070 MV/cm, local-field half-width = 0.1750 MV/cm
Lorentzian weight at tau < tau0: 0.0551
Time to supply full switching charge at current V/R, 400 um2 and 50 ohm: 4.00 ns
Linear dielectric charge: 5.31 uC/cm2 against 2P_r = 40 uC/cm2
Leakage 1e-06 A/cm2 for 1 s: 1.00 uC/cm2; unreversed 2P_r(1-p): 1.43 uC/cm2
Applied field / rough breakdown field (4 MV/cm): 0.50
Shift of log10 t1 from 300 K to 358 K, fixed barrier: -0.648 decade
Series layer giving feedback equal to local-field half-width: 3.93 pm (thickness/permittivity)
Feedback for 10 pm layer: 0.439 MV/cm; single-time width becomes 2.960 decades
Feedback for 0.7 nm SiO2 (permittivity 3.9, 179 pm): 5.27 MV/cm
tests ok
```
